# Recursive hybrid tetrahedron method for zone integrals: weights, cost and errors: a program that tests the result

```python
# Recursive hybrid tetrahedron method. Under test: weights w_k on an N^3 grid (spacing h) with
# sum_k w_k F_k = <F theta(mu-eps)> or <F delta(mu-eps)>, obtained by quadratic interpolation on
# 10-node Kuhn tetrahedra (edge 2h), n eightfold subdivisions (fine spacing hn = 2h/2^n), linear
# weights at the bottom, pull-back w = (1/8) sum_c Q_c^T w_c. Also: closed-form filled weights,
# Bernstein pruning, error (hn^2/24)(<theta C[F]> - <delta F C[eps]>), C = Laplacian + (d.grad)^2,
# d = (1,1,1), and the floor left at n -> infinity. Node order: 0,1,2,3,01,02,03,12,13,23.
import itertools
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.special import ellipk

rng = np.random.default_rng(7)
PAIRS = list(itertools.combinations(range(4), 2))
I4 = np.eye(4)
def ten(v):   # append edge midpoints; v has the four vertices on axis -2
    return np.concatenate([v] + [(v[..., i:i+1, :] + v[..., j:j+1, :]) / 2 for i, j in PAIRS], axis=-2)
def basis(lam):
    return np.stack([lam[..., i] * (2 * lam[..., i] - 1) for i in range(4)]
                    + [4 * lam[..., i] * lam[..., j] for i, j in PAIRS], axis=-1)
CHILD = np.array([[0,4,5,6],[4,1,7,8],[5,7,2,9],[6,8,9,3],[4,5,6,8],[4,5,7,8],[5,6,8,9],[5,7,8,9]])
child_bary = ten(ten(I4)[CHILD])
Q = basis(child_bary).reshape(80, 10)
SELECT = np.eye(10)[CHILD.ravel()]
BERN = np.eye(10)
for a, (i, j) in enumerate(PAIRS):
    BERN[4 + a, 4 + a] = 2; BERN[4 + a, i] = BERN[4 + a, j] = -0.5

def linear_weights(e, mu):   # e: (m,4); weights as fractions of the tetrahedron volume
    below = (e < mu).sum(1)
    wt = np.zeros_like(e); wd = np.zeros_like(e)
    wt[below == 4] = 0.25
    for case in (1, 2, 3):
        rows = np.nonzero(below == case)[0]
        order = np.argsort(e[rows], axis=1)
        s = np.take_along_axis(e[rows], order, 1)
        col = lambda i: s[:, i:i+1]
        f = lambda i, j: (mu - col(i)) / (col(j) - col(i))
        pt = lambda i, j, x: (1 - x) * I4[i] + x * I4[j]
        if case == 1:
            a, b, c = f(0, 1), f(0, 2), f(0, 3)
            tri = pt(0, 1, a) + pt(0, 2, b) + pt(0, 3, c)
            t = a * b * c * (I4[0] + tri) / 4
            d = a * b / (col(3) - col(0)) * tri
        elif case == 3:
            a, b, c = f(0, 3), f(1, 3), f(2, 3)
            tri = pt(0, 3, a) + pt(1, 3, b) + pt(2, 3, c)
            t = 0.25 - (1 - a) * (1 - b) * (1 - c) * (I4[3] + tri) / 4
            d = (1 - b) * (1 - c) / (col(3) - col(0)) * tri
        else:
            f02, f03, f12, f13 = f(0, 2), f(0, 3), f(1, 2), f(1, 3)
            p02, p03, p12, p13 = pt(0,2,f02), pt(0,3,f03), pt(1,2,f12), pt(1,3,f13)
            t = (f02 * f03 * (I4[0] + I4[1] + p02 + p03)
                 + f12 * (1 - f02) * f03 * (I4[1] + p02 + p03 + p12)
                 + (1 - f03) * f12 * f13 * (I4[1] + p03 + p12 + p13)) / 4
            d = ((1 - f12) * f03 / (col(2) - col(0)) * (p02 + p03 + p12)
                 + (1 - f03) * f12 / (col(3) - col(1)) * (p03 + p12 + p13))
        wt[rows[:, None], order] = t; wd[rows[:, None], order] = d
    return wt, wd

def filled(n):
    x = 4.0 ** -n
    v, c, g = -1/20 + x/3 - x*x/30, 1/5 - x/3 + 2*x*x/15, (1 - x*x) / 5
    return np.array([v, v, v, v, c, g, c, c, g, c])

def hybrid(e, mu, depth, prune=True, log=None):
    wt = np.zeros_like(e); wd = np.zeros_like(e)
    cut = np.ones(len(e), bool)
    if prune:
        b = e @ BERN.T
        full = b.max(1) < mu
        cut = ~full & (b.min(1) < mu)
        wt[full] = filled(depth)
    ec = e[cut]; m = len(ec)
    if depth == 1:
        if log is not None: log.append(8 * m)
        ct, cd = linear_weights(ec[:, CHILD].reshape(8 * m, 4), mu)
        wt[cut] = ct.reshape(m, 32) @ SELECT / 8; wd[cut] = cd.reshape(m, 32) @ SELECT / 8
    else:
        ct, cd = hybrid((ec @ Q.T).reshape(8 * m, 10), mu, depth - 1, prune, log)
        wt[cut] = ct.reshape(m, 80) @ Q / 8; wd[cut] = cd.reshape(m, 80) @ Q / 8
    return wt, wd

def kuhn_nodes(nb):   # integer node coordinates of the Kuhn tetrahedra of nb^3 blocks of edge 2
    org = 2 * np.indices((nb,) * 3).reshape(3, -1).T
    paths = np.array([np.vstack([np.zeros(3), np.cumsum(2 * np.eye(3)[list(p)], 0)])
                      for p in itertools.permutations(range(3))])
    return (org[:, None, None, :] + np.rint(ten(paths)).astype(int)[None]).reshape(-1, 10, 3)
def flat(nodes, N):
    r = nodes % N
    return (r[..., 0] * N + r[..., 1]) * N + r[..., 2]
def grid_weights(eps, mu, depth, **kw):
    N = eps.shape[0]; idx = flat(kuhn_nodes(N // 2), N)
    return [np.bincount(idx.ravel(), w.ravel(), N**3) / len(idx)
            for w in hybrid(eps.ravel()[idx], mu, depth, **kw)]
def quad_interp(grid, x):   # direct evaluation at points x given in grid units
    c = np.floor(x / 2); u = x / 2 - c
    o = np.argsort(-u, axis=1); s = np.take_along_axis(u, o, 1)
    lam = np.stack([1 - s[:, 0], s[:, 0] - s[:, 1], s[:, 1] - s[:, 2], s[:, 2]], 1)
    v = 2 * c[:, None, :] + np.concatenate([np.zeros((len(x), 1, 3)), np.cumsum(2 * np.eye(3)[o], 1)], 1)
    return (basis(lam) * grid.ravel()[flat(np.rint(ten(v)).astype(int), grid.shape[0])]).sum(1)

# linear weights against derivatives of the divided-difference form of <(mu-eps)_+>
mp.mp.dps = 30
def phi(e0, e1, e2, e3, mu):
    e = [e0, e1, e2, e3]
    return sum((mu - e[i])**4 / mp.fprod(e[j] - e[i] for j in range(4) if j != i)
               for i in range(4) if mu > e[i]) / 4
corner = [0.9, -0.4, 1.7, 0.25]
for m0 in (0.1, 0.6, 1.3):
    wt, wd = linear_weights(np.array([corner]), m0)
    for i in range(4):
        o = [int(i == j) for j in range(4)]; pt0 = [mp.mpf(z) for z in corner + [m0]]
        assert abs(wt[0, i] + mp.diff(phi, pt0, o + [0])) < 1e-12
        assert abs(wd[0, i] + mp.diff(phi, pt0, o + [1])) < 1e-12
# children: volumes, path order, reproduction of a Cartesian quadratic
assert np.allclose(np.abs(np.linalg.det(child_bary[:, :4])), 1 / 8)
step = np.diff(kuhn_nodes(1)[0][CHILD], axis=1)
assert (step >= 0).all() and (step.sum(1) == 1).all() and (step.sum(2) == 1).all()
V = rng.normal(size=(4, 3)); A = rng.normal(size=(3, 3)); g0 = rng.normal(size=3)
poly = lambda x: np.einsum('...i,ij,...j', x, A, x) + x @ g0 + 0.3
assert np.allclose(Q @ poly(ten(V)), poly(child_bary @ V).ravel(), atol=1e-11)
for lam in ([.75, .25, 0, 0], [.5, .25, .25, 0], [.25] * 4):
    print("Q row x8 at lambda", lam, ":", *np.rint(8 * basis(np.array(lam))).astype(int))
# pull-back with pruning against a non-recursive fine mesh, random data
eps = rng.normal(size=(4, 4, 4)); F = rng.normal(size=(4, 4, 4)); M = 16
x = np.indices((M,) * 3).reshape(3, -1).T / 4.0
idx = flat(kuhn_nodes(M)[:, :4] // 2, M)
direct = [(w * quad_interp(F, x)[idx]).sum() / len(idx) for w in linear_weights(quad_interp(eps, x)[idx], -0.7)]
pulled = [w @ F.ravel() for w in grid_weights(eps, -0.7, 3)]
assert np.allclose(direct, pulled, atol=1e-11, rtol=0)
print("random N=4 n=3 theta: fine mesh %.10f pull-back %.10f" % (direct[0], pulled[0]))
print("random N=4 n=3 delta: fine mesh %.10f pull-back %.10f" % (direct[1], pulled[1]))
# filled weights and aliasing from unpruned recursion
for n in (1, 2, 3, 4):
    w = hybrid(rng.normal(size=(1, 10)), 99.0, n, prune=False)[0][0]
    assert np.allclose(w, filled(n), atol=1e-13)
    wg = 64 * grid_weights(eps, 99.0, n, prune=False)[0].reshape(4, 4, 4)
    v, c, g = filled(n)[[0, 4, 5]]
    cls = [wg[0, 0, 0], wg[1, 0, 0], wg[1, 1, 0], wg[1, 1, 1]]
    assert np.allclose(cls, [32 * v, 8 * c, 16 * g / 3, 8 * c], atol=1e-11)
    alias = (wg * np.cos(np.pi * np.arange(4))[:, None, None]).mean()
    assert abs(alias - (4 * v - 2 * g / 3)) < 1e-11
    print("filled n=%d vertex %.6f node01 %.6f node02 %.6f | grid %.4f %.4f %.4f %.4f alias %.5f"
          % (n, w[0], w[4], w[5], *cls, alias))
# ellipsoidal bands eps = q.H.q/2 in the box [-1,1]^3 (quadratic interpolation exact), model units
box = kuhn_nodes(2) * 0.5 - 1; hn = 1 / 64; m0 = 0.2
for sg in (1, -1):
    H = np.diag([1, 1.2, 0.9]) + sg * np.array([[0, .3, .2], [.3, 0, .25], [.2, .25, 0]])
    Hi = np.linalg.inv(H); q = box - np.array([0.031, -0.047, 0.013])
    assert np.sqrt(2 * m0 * Hi.diagonal()).max() < 0.9
    w = hybrid(np.einsum('abi,ij,abj->ab', q, H, q) / 2, m0, 6)[0] / 6
    vol = 4 * np.pi / 3 * (2 * m0)**1.5 / np.sqrt(np.linalg.det(H)); C = np.trace(H) + H.sum()
    err = [w.sum() - vol, (w * q[..., 0]**2).sum() - vol * 0.4 * m0 * Hi[0, 0]]
    pre = [-hn**2 / 24 * C * 1.5 * vol / m0, hn**2 / 24 * vol * (4 - C * Hi[0, 0])]
    assert abs(err[0] / pre[0] - 1) < 0.03 and abs(err[1] / pre[1] - 1) < 0.06
    print("ellipsoid sign %+d C=%.2f n=6: dV %.4e pred %.4e | d<x^2> %.4e pred %.4e"
          % (sg, C, err[0], pre[0], err[1], pre[1]))
e = ((box - np.array([0.23, 0.27, 0.24]))**2).sum(-1) / 2
pocket = hybrid(e, 0.02, 6)[0].sum() / 6; ball = 4 * np.pi / 3 * 0.2**3
assert e.min() > 0.02 and hybrid(e, 0.02, 1)[0].sum() == 0 and abs(pocket / ball - 1) < 0.02
print("hidden pocket mu=0.02: min node energy %.4f, volume n=6 %.5f, exact %.5f" % (e.min(), pocket, ball))
# pointwise order of the quadratic interpolant, non-separable function
fun = lambda k: np.cos(k[0]) * np.cos(k[1]) + np.sin(k[1] + k[2]) + 0.5 * np.cos(k[0] - k[2])
pts = rng.random((60000, 3)); rms = []
for N in (32, 64):
    d = quad_interp(fun(np.indices((N,) * 3) * 2 * np.pi / N), pts * N) - fun(pts.T * 2 * np.pi)
    rms.append(np.sqrt((d**2).mean()))
assert 7.2 < rms[0] / rms[1] < 8.8
print("rms interpolation error N=32 %.3e N=64 %.3e ratio %.3f" % (*rms, rms[0] / rms[1]))

# worked example: simple cubic band, k in 1/a
t, mu, N = 1.0, -3.0, 16
g2 = lambda E: ellipk(1 - E * E / (16 * t * t)) / (2 * np.pi**2 * t)
assert abs(2 * quad(g2, 0, 4 * t, limit=200)[0] - 1) < 1e-7
kmax = np.arccos(-(mu + 4 * t) / (2 * t))
conv = lambda u: quad(lambda k: g2(mu + 2 * t * np.cos(k)) * u(k), 0, kmax, epsabs=1e-13)[0] / np.pi
N_ex = conv(lambda k: k * 2 * t * np.sin(k)); g_ex = conv(lambda k: 1.0)
E_ex = conv(lambda k: ((mu + 2 * t * np.cos(k)) * k - 2 * t * np.sin(k)) * 2 * t * np.sin(k))
def gauss(br):
    a, b = np.polynomial.legendre.leggauss(8); br = np.asarray(br); d = np.diff(br)[:, None] / 2
    return (br[:-1, None] + d * (1 + a)).ravel(), (d * b).ravel()
def count(f, finv, m, panels=100):   # <theta(m - f(x) - f(y) - f(z))> for f increasing on [0, pi]
    s, w = gauss(np.linspace(0, 1, panels + 1)); f0 = -2 * t
    zm = finv(np.array([m - 2 * f0]))[0]; E = m - f(zm * s); ym = finv(E - f0)
    k = finv(np.maximum(E[:, None] - f(ym[:, None] * np.sin(np.pi / 2 * s)), f0))
    return zm * w @ (ym * (k @ (w * np.pi / 2 * np.cos(np.pi / 2 * s)))) / np.pi**3
def parabolas(N):
    h = 2 * np.pi / N; y = -2 * t * np.cos(h * np.arange(N // 2 + 1))
    a, b, c = y[0:-1:2], y[1::2], y[2::2]
    sl = (-3 * a + 4 * b - c) / (2 * h); cv = (a - 2 * b + c) / (2 * h * h)
    assert (sl > 0).all() and (sl + 4 * cv * h > 0).all()
    def f(x):
        p = np.minimum((x / (2 * h)).astype(int), len(a) - 1); u = x - 2 * h * p
        return a[p] + sl[p] * u + cv[p] * u * u
    def finv(v):
        p = np.clip(np.searchsorted(a, v, 'right') - 1, 0, len(a) - 1); d = np.maximum(v - a[p], 0)
        return 2 * h * p + 2 * d / (sl[p] + np.sqrt(sl[p]**2 + 4 * cv[p] * d))
    return f, finv
assert abs(count(lambda x: -2*t*np.cos(x), lambda v: np.arccos(np.clip(-v/(2*t), -1, 1)), mu) - N_ex) < 1e-8
print("t = %.1f eV, mu = %.1f eV, N = %d, h = %.5f 1/a, kmax = %.5f 1/a" % (t, mu, N, 2*np.pi/N, kmax))
print("exact: filling %.8f /cell/spin, energy %.7f eV, DOS %.7f 1/eV" % (N_ex, E_ex, g_ex))
print("exact: <vx^2 delta> = -E/3 = %.7f eV a^2/hbar^2" % (-E_ex / 3))
for Nf in (8, 16, 32, 64):
    f, finv = parabolas(Nf); h = 2 * np.pi / Nf; floor = count(f, finv, mu) - N_ex
    xs, ws = gauss(list(np.arange(0, kmax - 1e-9, h)) + [kmax])
    first = -3 / np.pi * ws @ (g2(mu + 2 * t * np.cos(xs)) * (f(xs) + 2 * t * np.cos(xs)))
    assert abs(floor) < 0.02 * h**4
    if Nf in (16, 32): assert abs(floor - first) < 1e-3 * h**4
    print("floor N=%d: N_inf-N_exact %.3e, first order %.3e, over h^4 %.5f" % (Nf, floor, first, floor / h**4))
f, finv = parabolas(N); N_inf = count(f, finv, mu)
assert abs(count(f, finv, mu, 150) - N_inf) < 1e-7
g_inf = (count(f, finv, mu + 1e-3) - count(f, finv, mu - 1e-3)) / 2e-3
print("quadratic limit N=16: filling %.8f, DOS %.6f 1/eV" % (N_inf, g_inf))
k = np.indices((N,) * 3) * 2 * np.pi / N
band = -2 * t * np.cos(k).sum(0); v2 = ((2 * t * np.sin(k[0]))**2).ravel()
res = []; work = []
for n in range(1, 6):
    wt, wd = grid_weights(band, mu, n, log=work)
    res.append([wt.sum(), wt @ band.ravel(), wd.sum(), wd @ v2])
    hn = 4 * np.pi / N / 2**n; pred = hn**2 / 12 * (mu / 1.0) * g_ex
    print("n=%d filling %.8f energy %.6f eV DOS %.6f 1/eV v2 %.6f min(N^3 w) %.3f"
          % (n, *res[-1], N**3 * wt.min()))
    print("    N-N_exact %.3e N-N_inf %.3e pred %.3e leaves %d of %d"
          % (res[-1][0] - N_ex, res[-1][0] - N_inf, pred, work[-1], 6 * (N // 2)**3 * 8**n))
res = np.array(res); dN = res[:, 0] - N_inf; ratio = dN[:-1] / dN[1:]
assert (np.abs(ratio[1:] - 4) < 0.3).all() and abs(dN[-1] / pred - 1) < 0.1
rich = (4 * res[-1] - res[-2]) / 3
assert abs(rich[0] - N_inf) < 2e-6 and abs(res[-1, 2] - g_inf) < 1e-4
assert abs(res[-1, 0] - N_ex) < abs(res[0, 0] - N_ex) / 8
assert abs(res[-1, 1] - E_ex) < abs(res[0, 1] - E_ex) / 8
assert abs(res[-1, 3] / (-E_ex / 3) - 1) < 0.015
assert 3.3 < work[-1] / work[-2] < 4.6
print("error ratios per level:", *["%.3f" % r for r in ratio], "| leaf ratio %.3f" % (work[-1] / work[-2]))
print("Richardson n=4,5: filling %.8f (minus N_inf %.2e), energy %.6f eV" % (rich[0], rich[0] - N_inf, rich[1]))
print("energy error: n=1 %.3e eV, n=5 %.3e eV" % (res[0, 1] - E_ex, res[-1, 1] - E_ex))
print("checks complete")
```

Printed output:

```
Q row x8 at lambda [0.75, 0.25, 0, 0] : 3 -1 0 0 6 0 0 0 0 0
Q row x8 at lambda [0.5, 0.25, 0.25, 0] : 0 -1 -1 0 4 4 0 2 0 0
Q row x8 at lambda [0.25, 0.25, 0.25, 0.25] : -1 -1 -1 -1 2 2 2 2 2 2
random N=4 n=3 theta: fine mesh -0.0000331299 pull-back -0.0000331299
random N=4 n=3 delta: fine mesh -0.0453040692 pull-back -0.0453040692
filled n=1 vertex 0.031250 node01 0.125000 node02 0.187500 | grid 1.0000 1.0000 1.0000 1.0000 alias 0.00000
filled n=2 vertex -0.029297 node01 0.179688 node02 0.199219 | grid -0.9375 1.4375 1.0625 1.4375 alias -0.25000
filled n=3 vertex -0.044800 node01 0.194824 node02 0.199951 | grid -1.4336 1.5586 1.0664 1.5586 alias -0.31250
filled n=4 vertex -0.048698 node01 0.198700 node02 0.199997 | grid -1.5583 1.5896 1.0667 1.5896 alias -0.32812
ellipsoid sign +1 C=7.70 n=6: dV -6.4912e-04 pred -6.4956e-04 | d<x^2> -5.1081e-05 pred -5.0952e-05
ellipsoid sign -1 C=4.70 n=6: dV -4.1007e-04 pred -4.1011e-04 | d<x^2> -1.8236e-05 pred -1.8271e-05
hidden pocket mu=0.02: min node energy 0.0817, volume n=6 0.03336, exact 0.03351
rms interpolation error N=32 1.200e-03 N=64 1.508e-04 ratio 7.957
t = 1.0 eV, mu = -3.0 eV, N = 16, h = 0.39270 1/a, kmax = 2.09440 1/a
exact: filling 0.11699950 /cell/spin, energy -0.4788889 eV, DOS 0.0737754 1/eV
exact: <vx^2 delta> = -E/3 = 0.1596296 eV a^2/hbar^2
floor N=8: N_inf-N_exact -1.547e-03, first order -1.656e-03, over h^4 -0.00407
floor N=16: N_inf-N_exact -1.248e-04, first order -1.278e-04, over h^4 -0.00525
floor N=32: N_inf-N_exact -7.266e-06, first order -7.290e-06, over h^4 -0.00489
floor N=64: N_inf-N_exact -4.802e-07, first order -4.811e-07, over h^4 -0.00517
quadratic limit N=16: filling 0.11687468, DOS 0.073992 1/eV
n=1 filling 0.11412728 energy -0.464208 eV DOS 0.073727 1/eV v2 0.158490 min(N^3 w) 0.000
    N-N_exact -2.872e-03 N-N_inf -2.747e-03 pred -2.844e-03 leaves 4320 of 24576
n=2 filling 0.11619769 energy -0.474813 eV DOS 0.073929 1/eV v2 0.159357 min(N^3 w) -0.938
    N-N_exact -8.018e-04 N-N_inf -6.770e-04 pred -7.111e-04 leaves 16512 of 196608
n=3 filling 0.11670463 energy -0.477440 eV DOS 0.073974 1/eV v2 0.159580 min(N^3 w) -1.434
    N-N_exact -2.949e-04 N-N_inf -1.701e-04 pred -1.778e-04 leaves 66528 of 1572864
n=4 filling 0.11683230 energy -0.478100 eV DOS 0.073987 1/eV v2 0.159637 min(N^3 w) -1.558
    N-N_exact -1.672e-04 N-N_inf -4.239e-05 pred -4.444e-05 leaves 264576 of 12582912
n=5 filling 0.11686408 energy -0.478264 eV DOS 0.073991 1/eV v2 0.159651 min(N^3 w) -1.590
    N-N_exact -1.354e-04 N-N_inf -1.061e-05 pred -1.111e-05 leaves 1056576 of 100663296
error ratios per level: 4.058 3.981 4.012 3.995 | leaf ratio 3.993
Richardson n=4,5: filling 0.11687467 (minus N_inf -1.66e-08), energy -0.478319 eV
energy error: n=1 1.468e-02 eV, n=5 6.247e-04 eV
checks complete
```
